Equal-area current resonances from a weakly coupled recombining spin pair

A dangling bond at a Si/SiO₂ interface and a nearby phosphorus donor form a pair whose recombination current changes when either electron spin is brought into resonance. Suppose the partners are counted by the heights of their lines. In the model worked out below the dangling-bond peak is 9.6 fA and the donor peak, with all donors in one nuclear state, is 29.8 fA, so the count gives three donors per dangling bond. Every pair in the model contains one of each. The heights differ because the two spins lose phase at different rates.

Areas repair the count, but only under weak drive. At a hundred times the drive field used for those peaks, the area ratio becomes 1.65. A usable scheme must therefore say which area to take, how weak the drive must be, and how to compute a signal far smaller than its background.

**The equation to be solved**

Let the static field lie along z, and let ω_a and ω_b be the two Larmor frequencies. A microwave field of frequency ω has rotating amplitude B₁, half the amplitude of the linear field. In the frame rotating at ω, with the counter-rotating part dropped, the Hamiltonian divided by ħ is

H = δ_a S_az + δ_b S_bz + ω₁(S_ax + S_bx) + J **S**_a·**S**_b,

with δ_i = ω_i − ω and ω₁ = gμ_B B₁/ħ. For now both partners have the same ω₁. The exchange term is unchanged in the rotating frame because it conserves the total S_z.

Unpolarized pairs are supplied at a fixed rate G. They recombine from the singlet at rate k_S and from the triplet at rate k_T, and they dissociate at rate k_d > 0. With projectors P_S = 1/4 − **S**_a·**S**_b and P_T = 1 − P_S, define K = k_S P_S + k_T P_T. The density matrix ρ, normalized to the number of pairs N = Tr ρ, obeys in the steady state

0 = −i[H,ρ] − ½(Kρ + ρK) − k_d ρ + F_a(ρ) + F_b(ρ) + G/4,

F_i(ρ) = 2γ_i(S_iz ρ S_iz − ρ/4) + w_i(S_i+ ρ S_i− + S_i− ρ S_i+ − ρ).

Here γ_i is the pure dephasing rate of partner i, and w_i is its flip rate in each direction. Equal up and down rates are the high-temperature limit.

The recombination rate is R = Tr(Kρ). The commutator and the F_i have zero trace, so the trace of the equation gives

R = G − k_d N. (1)

If k_d = 0 and G is fixed, R equals G whatever the spins do. A steady-state signal in this model needs dissociation as a competitor.

**Why not subtract two currents?**

The obvious algorithm solves the equation with and without drive and subtracts. In the example the undriven current is 70 pA and the dangling-bond peak is 9.6 fA, about 1.4 parts in 10⁴. In the line's wings the signal is smaller still, and those wings contribute to the area. Double precision tolerates the lost digits here, but the loss grows as the drive is lowered. Solving for the change itself avoids it.

To do so, write the 4×4 matrix ρ row by row as a vector v of 16 components. A product AρB becomes (A⊗Bᵀ)v, so the equation is linear in v. Let L₀ contain everything except the drive and the source, let L₁ contain the drive, and let s be the source vector. The undriven state satisfies

L₀ v₀ = −s.

The driven state v₀ + v₁ satisfies (L₀ + L₁)(v₀ + v₁) = −s. Subtracting the first equation from the second leaves

(L₀ + L₁) v₁ = −L₁ v₀. (2)

The signal R₁ = Tr(Kρ₁) now comes directly from the change ρ₁. Both matrices are invertible: without a source, the number of pairs falls at least as fast as exp(−k_d t), so there is no stationary mode. Each point of the sweep costs two solutions of a 16×16 system.

**What large separation removes**

The numerical solution does not say why areas should agree. For that, number the states ↑↑, ↑↓, ↓↑, ↓↓ as 1 to 4, with partner a written first, and let p_n be their populations. Within states 2 and 3, K has diagonal elements k̄ = (k_S + k_T)/2 and off-diagonal elements −κ, where κ = (k_S − k_T)/2. In states 1 and 4 its value is k_T.

Without drive, the coherence x = ρ₂₃ obeys

0 = −(Λ + iΩ)x + (κ/2)(p₂ + p₃) + i(J/2)(p₂ − p₃),

Ω = ω_a − ω_b, Λ = γ_a + γ_b + w_a + w_b + k̄ + k_d.

To leading order p₂ = p₃ and the exchange term vanishes. With A = p₂ + p₃,

Re x = (κA/2) Λ/(Λ² + Ω²).

Recombination from the antiparallel states is k̄A − 2κ Re x. Their rate is therefore k̄ less the amount

κ²Λ/(Λ² + Ω²). (3)

When |Ω| is large this correction disappears: an antiparallel state is half singlet and half triplet, and it recombines at k̄.

Let P = p₁ + p₄, and set α = k_T + k_d and β = k̄ + k_d. Flipping either spin turns a parallel state into an antiparallel one or the reverse. If u is the total flip rate, the balances are

0 = G/2 − αP − u(P − A),
0 = G/2 − βA + u(P − A).

In matrix order these read (α + u)P − uA = G/2 and −uP + (β + u)A = G/2. Their determinant is

(α + u)(β + u) − u² = αβ + u(α + β) ≡ D(u),

so P = (G/2)(β + 2u)/D(u) and A = (G/2)(α + 2u)/D(u). Adding them gives

N = G(α + β + 4u)/[2D(u)]. (4)

Differentiation gives

dN/du = (G/2)[4D(u) − (α + β)(α + β + 4u)]/D(u)².

The terms in u cancel, and 4αβ − (α + β)² = −(β − α)². Since β − α = κ, equation (1) yields

R′ ≡ dR/du = G k_d κ²/(2D²) = G k_d (k_S − k_T)²/(8D²), (5)

where D without an argument is taken at u₀ = w_a + w_b. The derivative is positive whichever spin state recombines faster: flips give pairs trapped in the slow states another chance to recombine. It vanishes when k_S = k_T. The recombination current does not record which partner was flipped.

**The flip rate produced by the drive**

Take a in resonance and b far from it, with J negligible for now. The drive creates two coherences, c₁ = ρ₁₃ for b up and c₂ = ρ₂₄ for b down. Both have detuning δ = δ_a, and flips of b exchange them:

0 = −(iδ + Γ₀ + w_b)c₁ + w_b c₂ + i(ω₁/2)(p₁ − p₃),
0 = −(iδ + Γ₀ + w_b)c₂ + w_b c₁ + i(ω₁/2)(p₂ − p₄),

Γ₀ = γ_a + w_a + k_d + ½(k_T + k̄).

The last part of Γ₀ is the mean recombination rate of the two states joined by the transition. Couplings to coherences of b are dropped because those are detuned by Ω.

The symmetric solution has p₁ = p₄ = P/2 and p₂ = p₃ = A/2. The two sources are then opposite, so c₂ = −c₁, and the exchange by b adds w_b once more to the decay:

c₁ = i(ω₁/4)(P − A)/(Γ_a + iδ),

Γ_a = γ_a + w_a + 2w_b + k_d + ½(k_T + k̄). (6)

The drive changes p₁ at the rate −ω₁ Im c₁, and p₄ at ω₁ Im c₂, which is the same quantity. The symmetric assumption is therefore consistent. The change of P is

−2ω₁ Im c₁ = −W_a(P − A), W_a = (ω₁²/2) Γ_a/(δ² + Γ_a²). (7)

This has the form of an extra flip rate, so u = u₀ + W_a. Interchanging a and b gives W_b. Since the integral of Γ/(δ² + Γ²) over δ is π for any width, each weak resonance has the area

∫R₁ dδ = (πω₁²/2) G k_d (k_S − k_T)²/(8D²). (8)

This is the equal-area result. The partners may have different dephasing and flip rates: the flip rates enter D only through their sum, and dephasing does not enter it. The peak height, R′ω₁²/(2Γ_i), does depend on the partner.

**When the drive is no longer weak**

For finite W, insert u = u₀ + W in equation (4). With σ = α + β, the new determinant is D + σW, and

N(u₀ + W) − N(u₀) = (G/2) W[4D − σ(σ + 4u₀)]/[D(D + σW)].

The square bracket is again −κ². Hence

R₁ = R′W/(1 + W/W_s), W_s = D/σ. (9)

Substituting the Lorentzian from (7) gives

W/(1 + W/W_s) = (ω₁²Γ_i/2)/[δ² + Γ_i²(1 + q_i)], q_i = ω₁²/(2Γ_i W_s).

The width grows to Γ_i√(1 + q_i), and the integral becomes

∫R₁ dδ = (πω₁²/2) R′/√(1 + q_i). (10)

The narrower line saturates first and loses more of its area relative to equation (8). Weak driving means q_i ≪ 1 for both lines. It is not enough that ω₁ be small compared with the linewidth.

Identical partners are a special case. Exchange the labels a and b, then rotate both spins by π about x. The drive, K and the relaxation terms are unchanged, while (δ_a, δ_b) becomes (−δ_b, −δ_a). A sweep with δ_a = y + Ω/2 and δ_b = y − Ω/2 therefore gives R(y) = R(−y). The two halves of the spectrum have equal area even under saturation, so a simulation with identical partners cannot reveal that equal areas require weak drive when the partners differ.

**From frequency to magnetic field**

An experiment usually sweeps the static field B at fixed B₁. Then ω₁² scales as g_i², while dδ_i = (g_i μ_B/ħ)dB. The weak area per unit field is

∫R₁ dB = (π/2)(g_i μ_B/ħ)B₁² R′. (11)

The area ratio is thus g_a/g_b. Equality in frequency and this small inequality in field are the same result.

**A dangling bond and a donor**

The following values are rough choices for a dangling bond (a) and a phosphorus donor (b) at 9.5 GHz and 10 K: g_a = 2.006, g_b = 1.999, k_S = 10⁵ s⁻¹, k_T = 10³ s⁻¹, k_d = 2×10³ s⁻¹, γ_a = 10⁶ s⁻¹, γ_b = 3×10⁵ s⁻¹, w_a = 500 s⁻¹, w_b = 200 s⁻¹ and J/2π = 3 kHz. The supply current eG is 100 pA, and B₁ is 10 nT.

The rates give α = 3000 s⁻¹, β = 52 500 s⁻¹ and u₀ = 700 s⁻¹. Therefore

D = 3000 × 52 500 + 700 × 55 500 = 1.96×10⁸ s⁻²,
R′/G = 2000 × (9.9×10⁴)²/(8D²) = 6.36×10⁻⁵ s,
W_s = D/55 500 = 3.54×10³ s⁻¹.

Equation (6) gives Γ_a = 1.029×10⁶ s⁻¹ and Γ_b = 3.29×10⁵ s⁻¹. With ω₁ = 1764 rad/s for a, the peak flip rate is 1764²/(2Γ_a) = 1.51 s⁻¹. Multiplication by R′/G and 100 pA gives 9.6 fA. The donor's smaller width raises its peak to 29.8 fA when all donors have the same nuclear state.

The donor nucleus, with its hyperfine constant rounded here to 120 MHz, shifts the donor frequency by ±60 MHz. The dangling bond resonates at 338.4 mT, and the donor at 337.4 or 341.7 mT, depending on the nuclear state. The nearer line is about 1 mT away, or roughly 27 MHz.

To obtain areas from the full solution with both spins driven, each line was integrated by Gauss–Legendre quadrature over a window reaching halfway to its neighbour. For the nearer donor line the raw area ratio a/b is 0.997, mainly because the broader line loses more of its wings; some of what it loses also falls in the donor's window. The wing fractions follow from arctangents of the saturated Lorentzian widths. Solving the resulting two linear equations for the complete areas gives 176.1 and 175.4 fA µT, a ratio of 1.0040. The g-factors account for 1.0035, and the residual saturation, q_a = 0.0004 and q_b = 0.0013, supplies the rest.

Half the pairs have each nuclear state. The dangling-bond line collects both halves and each donor line collects one, so its area is 2.01 times that of either donor line.

At B₁ = 1 µT, with all other settings held fixed, q_a = 4.3 and q_b = 13.3. Equation (10), with the g-factor ratio, gives 1.0035√(14.3/5.3) ≈ 1.65, as does the full solution. The drive fields at which q_i = 1 are 0.48 µT for the dangling bond and 0.27 µT for the donor.

**How far apart is well separated?**

Equation (3) gives a scale. At a separation of 0.5 MHz, Ω = 3.14×10⁶ rad/s and Λ = 1.35×10⁶ s⁻¹, so the antiparallel recombination rate falls by about 283 s⁻¹. In (5) κ entered as β − α, so the relative response of R′ to a change in β is 2/κ − 2(α + u₀)/D = 2.7×10⁻⁶ s. The predicted area error is therefore 7.7×10⁻⁴ relative to equation (8). Full solutions with one partner driven at a time give a worst error of 7.8×10⁻⁴, and 9×10⁻⁶ at 5 MHz.

The error is this small partly because the two terms in the response, 4.04×10⁻⁵ and 3.77×10⁻⁵ s, nearly cancel for these rates. Here the area formula holds at separations where simple integration windows already fail. At 0.5 MHz the lines overlap when both spins are driven: windows reaching halfway to the neighbour give an area ratio of 0.68, whereas a fit of two Lorentzians with the known widths and positions gives 1.00. Each fitted area then lies about 0.4% above equation (8), several times the error found with one partner driven. In this example, the practical limit is set by how well the overlapping lines can be separated.

Coupling between the partners changes the shape before the area. A term C S_az S_bz shifts the detunings of c₁ and c₂ by ±C/2. For slow flips of the other partner, W becomes the average of two shifted Lorentzians, with the same integral. Dipolar coupling at 10 nm is d/2π = 52 kHz. With the pair axis along the field, C = J − 2d, so |C|/2 = 3.18×10⁵ rad/s. The signal at the centre of the donor line is multiplied by 1/[1 + (3.18/3.29)²] = 0.52. Because |C|/2 exceeds Γ_b/√3, the centre is now a dip between two maxima, each about 0.61 of the former peak. The weak areas remain equal.

**Beside a real interface**

The 10 nT drive is far below the microtesla fields at which such resonances may be driven, and there saturation can move the ratio from 1.00 to 1.65 for these rates. Real lines are also broadened by differences between sites. A rough Gaussian full width at half maximum of 0.4 mT, against a half-width of about 6 µT for one dangling bond, lowers the 9.6 fA peak to about 0.4 fA without changing the weak area. About 0.7% of the dangling-bond line then lies beyond the midpoint to the nearer donor line; the Gaussian spread alone would put 0.24% there, and the Lorentzian wings of the individual pairs add the rest. A spread of rates among pairs leaves the equality intact, since it holds for each pair, but the common area becomes an average.

The fixed supply is a further idealization. With a rough 10¹⁰ sites per cm² on 10⁻³ cm², the number N = 9.3×10⁴ fills 0.9% of the sites. If the supply is instead proportional to the empty sites, R still depends on the partners only through u, so equality survives. Let M be the number of sites, and keep the undriven supply at 100 pA. Each empty site is then filled at the rate r = G/(M − N) ≈ 63 s⁻¹. A small change dN changes the supply by −r dN and hence R by −(k_d + r)dN, while dN itself is reduced by the factor 1 − N/M. The weak signal is therefore multiplied by (1 + r/k_d)(1 − N/M) ≈ 1.02, and it would no longer need dissociation. At higher filling the same factor grows, to 2.2 at half filling and 3.1 at 90% filling for these rates.

At 10 K the thermal spin polarization is 0.023. Including it in the flip rates alone changes the dangling-bond area by 6×10⁻⁵ of its value, and the area ratio by a few parts in 10⁶ at most. If newly supplied pairs carry the same polarization, the changes are about 1×10⁻³ and 2 to 3×10⁻⁵. Warming matters much more, because donor spin flips through the excited valley states, roughly 11 meV above the ground state, become rapidly faster. If this process supplies the assumed w_b at 10 K, w_b is about 1.4×10⁴ s⁻¹ at 15 K, and the weak area has fallen to about 4% of its 10 K value. The rates used here therefore apply only near 10 K. Thermal ionization comes later: for a donor binding energy of 45 meV and an assumed attempt rate of 10¹² s⁻¹, it reaches k_d near 26 K. At 10 K the same estimate gives only about 2×10⁻¹¹ s⁻¹, so the k_d used here is an assumed rate that must stand for some other escape channel. The absolute currents quoted depend on it; the equality of the weak areas does not.

For pairs in this regime, the two partners must show equal areas, each summed over its hyperfine lines and apart from the g-factor ratio, if the lines are resolved and q_i ≪ 1 for both. Equal areas alone do not prove a pairing, since unrelated lines may match by chance. Unequal areas do not exclude one, since dangling bonds with other partners can add to the same line. Lowering B₁ until each area divided by B₁² stops changing tests the second condition without requiring W_s to be known. The measured photocurrent may have the opposite sign to the recombination signal; a common linear conversion factor leaves the area ratio unchanged.
